# Finite-size correction for vertical transitions from a relaxed charged defect: test program

```python
"""
Finite-size correction of a vertical transition q -> q' of a charged defect
whose ions are relaxed for charge q and then frozen.

Result under test (correction = isolated energy minus supercell energy):
    q_pol = -q (1 - eps_inf/eps_0)
    final state: C [q^2/eps_0 - (q+q_pol)^2/eps_inf + (q'+q_pol)^2/eps_inf]
    vertical energy: C [(q'-q)^2/eps_inf + 2 q (q'-q)/eps_0]
    C = madelung * e^2 / (4 pi eps_vacuum * 2 L),  L = side of cubic cell
eps_inf: electronic dielectric constant; eps_0: static one (with ions).

Independent road: a simple cubic lattice of Gaussian electronic and ionic
dipoles around an interstitial Gaussian charge. Its total energy is minimised
in periodic cells. Lattice units: length a, charge e, energy e^2/(4 pi eps_vac a).
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erfc

EPS_INF, EPS_0, EPS_SI = 2.2, 3.9, 11.7       # rough SiO2 and Si values
SPACING = 0.35                                # nm, one site per formula unit
WIDTH = 0.25                                  # Gaussian width / spacing
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
UNIT = COULOMB / SPACING                      # eV per lattice energy unit
SITE = np.array([0.5, 0.5, 0.5])              # defect position
EYE = np.eye(3)


def madelung_constant(eta):
    """Ewald sum for unit charges on a cubic lattice in a background."""
    n = np.array([v for v in itertools.product(range(-6, 7), repeat=3) if any(v)])
    r = np.linalg.norm(n, axis=1)
    g2 = (2 * np.pi * r) ** 2
    potential = (np.sum(erfc(eta * r) / r)
                 + 4 * np.pi * np.sum(np.exp(-g2 / (4 * eta**2)) / g2)
                 - 2 * eta / np.sqrt(np.pi) - np.pi / eta**2)
    return -potential


def lattice_sums(k):
    """Charge-charge, dipole-dipole and dipole-charge couplings at each k."""
    s = np.zeros(len(k))
    d = np.zeros((len(k), 3, 3))
    b = np.zeros((len(k), 3), complex)
    for n in itertools.product(range(-4, 5), repeat=3):
        g = k + 2 * np.pi * np.array(n)
        g2 = np.sum(g * g, axis=1)
        nonzero = g2 > 1e-12                  # drop the cell average
        w = np.where(nonzero, 4 * np.pi * np.exp(-g2 * WIDTH**2)
                     / np.where(nonzero, g2, 1.0), 0.0)
        s += w
        d += w[:, None, None] * g[:, :, None] * g[:, None, :]
        b += (1j * w * np.exp(-1j * (g @ SITE)))[:, None] * g
    return s, d, b


# Polarisabilities chosen through the response to a uniform macroscopic field.
D_UNIFORM = lattice_sums(np.zeros((1, 3)))[1][0]
LOCAL = D_UNIFORM[0, 0]
ALPHA_E = 1 / (4 * np.pi / (EPS_INF - 1) - LOCAL)
ALPHA_I = 1 / (4 * np.pi / (EPS_0 - 1) - LOCAL) - ALPHA_E
assert ALPHA_E > 0 and ALPHA_I > 0


def relax_electrons(q, ionic, sums):
    _, d, b = sums
    force = q * b + np.einsum('kij,kj->ki', d, ionic)
    return -np.linalg.solve(d + EYE / ALPHA_E, force[..., None])[..., 0]


def relax_all(q, sums):
    _, d, b = sums
    matrix = np.zeros((len(d), 6, 6))
    matrix[:, :3, :3] = d + EYE / ALPHA_E
    matrix[:, 3:, 3:] = d + EYE / ALPHA_I
    matrix[:, :3, 3:] = d
    matrix[:, 3:, :3] = d
    rhs = -q * np.concatenate([b, b], axis=1)
    x = np.linalg.solve(matrix, rhs[..., None])[..., 0]
    return x[:, :3], x[:, 3:]


def energy(q, electronic, ionic, sums):
    s, d, b = sums
    m = electronic + ionic
    total = 0.5 * q**2 * np.sum(s)
    total += q * np.sum(m.conj() * b).real
    total += 0.5 * np.einsum('ki,kij,kj->', m.conj(), d, m).real
    total += 0.5 * np.sum(abs(electronic)**2) / ALPHA_E
    total += 0.5 * np.sum(abs(ionic)**2) / ALPHA_I
    return total / len(s)


def initial_and_final(q, q_new, sums):
    electronic, ionic = relax_all(q, sums)
    first = energy(q, electronic, ionic, sums)
    last = energy(q_new, relax_electrons(q_new, ionic, sums), ionic, sums)
    return first, last


def polarisation_charge(q):
    return -q * (1 - EPS_INF / EPS_0)


def final_factor(q, q_new):
    p = polarisation_charge(q)
    return q**2 / EPS_0 - (q + p)**2 / EPS_INF + (q_new + p)**2 / EPS_INF


def vertical_factor(q, q_new, fast=EPS_INF, slow=EPS_0):
    return (q_new - q)**2 / fast + 2 * q * (q_new - q) / slow


madelung = madelung_constant(2.0)
assert abs(madelung - madelung_constant(1.5)) < 1e-9

# Long-wavelength response measures both dielectric constants and q_pol.
k_small = 0.02 * np.array([[1.0, 2.0, 2.0]]) / 3
small = lattice_sums(k_small)
phase = np.exp(-1j * (k_small[0] @ SITE))


def charge_of(dipole):
    return (-1j * (k_small[0] @ dipole) / phase).real


el, ion = relax_all(1, small)
measured_static = 1 / (1 + charge_of(el[0] + ion[0]))
clamped = relax_electrons(1, np.zeros((1, 3)), small)
measured_fast = 1 / (1 + charge_of(clamped[0]))
dressing_electrons = -np.linalg.solve(D_UNIFORM + EYE / ALPHA_E, D_UNIFORM @ ion[0])
measured_pol = charge_of(ion[0] + dressing_electrons)
bare_pol = charge_of(ion[0])
assert abs(measured_static - EPS_0) < 5e-3    # error is of order k^2
assert abs(measured_fast - EPS_INF) < 5e-3
assert abs(measured_pol - polarisation_charge(1)) < 1e-3
assert abs(bare_pol - polarisation_charge(1)) > 0.05

# Energies in a series of supercells.
sizes = [3, 4, 6, 8, 10, 12, 14, 16]
pairs = [(1, 0), (1, 2), (2, 1)]
results = {pair: [] for pair in pairs}
for size in sizes:
    f = 2 * np.pi * np.fft.fftfreq(size)
    k_grid = np.array(list(itertools.product(f, repeat=3)))
    sums = lattice_sums(k_grid)
    for pair in pairs:
        results[pair].append(initial_and_final(*pair, sums))
    if size == 4:                             # general linear identity
        none = np.zeros((len(k_grid), 3))
        u_fast = energy(1, relax_electrons(1, none, sums), none, sums)
        u_slow = energy(1, *relax_all(1, sums), sums)
        for q, q_new in pairs:
            first, last = results[(q, q_new)][-1]
            step = q_new - q
            assert abs(last - first - step**2 * u_fast - 2*q*step*u_slow) < 1e-9

x = 1 / np.array(sizes[3:], float)
design = np.column_stack([x**0, x, x**3, x**5])
limit, slope, neutral_limit = {}, {}, None
for pair in pairs:
    data = np.array(results[pair])
    vertical = data[:, 1] - data[:, 0]
    fit_v = np.linalg.lstsq(design, vertical[3:], rcond=None)[0]
    fit_f = np.linalg.lstsq(design, data[3:, 1], rcond=None)[0]
    limit[pair], slope[pair] = fit_v[0], -2 * fit_v[1] / madelung
    # tolerance: omitted higher powers of 1/L in the fit
    assert abs(slope[pair] - vertical_factor(*pair)) < 2e-3
    assert abs(-2 * fit_f[1] / madelung - final_factor(*pair)) < 2e-3
    if pair == (1, 0):
        neutral_limit = fit_f[0]
        neutral_slope = -2 * fit_f[1] / madelung


def errors(pair, index):
    first, last = results[pair][index]
    raw = last - first - limit[pair]
    fix = madelung / (2 * sizes[index]) * vertical_factor(*pair)
    return raw * UNIT, (raw + fix) * UNIT


for pair in [(1, 0), (1, 2)]:
    for index in range(2, len(sizes)):
        raw, corrected = errors(pair, index)
        assert abs(corrected) < abs(raw)
decay = np.log2(errors((1, 2), 3)[1] / errors((1, 2), 7)[1])
assert 2.7 < decay < 3.3                      # remainder falls as L^-3


def shortcuts(q, q_new):
    return {'static only': (q_new**2 - q**2) / EPS_0,
            'electronic only': (q_new**2 - q**2) / EPS_INF,
            'state by state': q_new**2 / EPS_INF - q**2 / EPS_0}


for pair in [(1, 0), (1, 2)]:
    for value in shortcuts(*pair).values():
        assert abs(value - slope[pair]) > 0.1


# Silicon half-space at distance z: image energy of a unit charge in oxide.
def image_energy(eps_oxide, z):
    return -COULOMB * (EPS_SI-eps_oxide) / (EPS_SI+eps_oxide) / (4*eps_oxide*z)


def image_by_surface_charge(eps_oxide, z):
    def integrand(r):
        distance = np.hypot(r, z)
        normal = z / (eps_oxide * distance**3)
        # eps_oxide (normal - y) = eps_si (normal + y), y = 2 pi sigma
        y = np.linalg.solve([[eps_oxide + EPS_SI]],
                            [(eps_oxide - EPS_SI) * normal])[0]
        return y * r / distance
    return 0.5 * COULOMB * quad(integrand, 0, np.inf)[0]


distance_si = 1.0
for eps in (EPS_INF, EPS_0):
    assert abs(image_energy(eps, distance_si)
               - image_by_surface_charge(eps, distance_si)) < 1e-6
silicon_shift = {p: (p[1]-p[0])**2 * image_energy(EPS_INF, distance_si)
                 + 2*p[0]*(p[1]-p[0]) * image_energy(EPS_0, distance_si)
                 for p in [(1, 0), (1, 2)]}

# Line width for linear coupling to one effective phonon energy.
phonon, temperature = 0.06, 398.15            # eV (rough), K
thermal = const.k * temperature / const.e
reorganisation = neutral_limit * UNIT
width = np.sqrt(reorganisation * phonon / np.tanh(phonon / (2 * thermal)))
levels = np.arange(200)
lower = np.diag(np.sqrt(levels[1:]), 1)
position = (lower + lower.T) / np.sqrt(2)
weights = np.exp(-levels * phonon / thermal)
mean_x2 = np.sum(weights * np.diag(position @ position)) / np.sum(weights)
# gap = g x, reorganisation energy = g^2/(2 phonon), x dimensionless
coupling2 = 2 * reorganisation * phonon
assert abs(width - np.sqrt(coupling2 * mean_x2)) < 1e-8

# Worked example
cell = sizes[0] * SPACING
scale = madelung * COULOMB / (2 * cell)
p = polarisation_charge(1)
print(f"eps_inf, eps_0, eps_Si (rough inputs): {EPS_INF}, {EPS_0}, {EPS_SI}")
print(f"site spacing: {SPACING} nm; Gaussian width: {WIDTH*SPACING:.4f} nm")
print(f"Coulomb constant e^2/(4 pi eps_vac): {COULOMB:.5f} eV nm")
print(f"Madelung constant: {madelung:.6f}")
print(f"measured eps_inf, eps_0: {measured_fast:.4f}, {measured_static:.4f}")
print(f"q_pol for q=+1, formula: {p:.5f} e")
print(f"q_pol measured, dressed ions: {measured_pol:.5f} e")
print(f"charge from bare ionic dipoles: {bare_pol:.5f} e")
print(f"main cell side L: {cell:.2f} nm; scale C: {scale:.4f} eV")
print(f"initial-state correction, q=+1: {scale/EPS_0:.4f} eV")
for pair in [(1, 0), (1, 2)]:
    name = f"{pair[0]:+d}->{pair[1]:+d}"
    print(f"{name} final-state correction: {scale*final_factor(*pair):.4f} eV")
    print(f"{name} vertical correction: {scale*vertical_factor(*pair):.4f} eV")
    for label, value in shortcuts(*pair).items():
        print(f"{name} shortcut, {label}: {scale*value:.4f} eV")
    print(f"{name} 1/L factor: lattice {slope[pair]:.5f}, "
          f"formula {vertical_factor(*pair):.5f}")
    print(f"{name} infinite-cell model energy: {limit[pair]*UNIT:.4f} eV")
    for index in range(4):
        raw, corrected = errors(pair, index)
        print(f"{name} L={sizes[index]*SPACING:.2f} nm: raw error {raw:.4f} eV, "
              f"corrected error {corrected:.4f} eV")
print(f"neutral frozen state 1/L factor: lattice {neutral_slope:.5f}, "
      f"formula {final_factor(1, 0):.5f}")
print(f"decay power of remainder, +1->+2: {decay:.3f}")
for pair in [(1, 0), (1, 2)]:
    name = f"{pair[0]:+d}->{pair[1]:+d}"
    base = vertical_factor(*pair)
    fast = scale * (vertical_factor(*pair, fast=1.05*EPS_INF) - base)
    slow = scale * (vertical_factor(*pair, slow=1.05*EPS_0) - base)
    print(f"{name} change for +5% eps_inf: {fast:.4f} eV; +5% eps_0: {slow:.4f} eV")
    print(f"{name} shift by Si at {distance_si:.1f} nm: {silicon_shift[pair]:.4f} eV")
field = 10 * COULOMB / (EPS_0 * (cell / 2)**2)
print(f"field of isolated +1 at L/2: {field:.1f} MV/cm (rough breakdown: 10 MV/cm)")
print(f"model reorganisation energy: {reorganisation:.4f} eV")
print(f"phonon energy (rough input): {phonon} eV; temperature: {temperature} K")
print(f"line width (standard deviation): {width:.4f} eV")
print("all assertions hold")
```

Output:

```
eps_inf, eps_0, eps_Si (rough inputs): 2.2, 3.9, 11.7
site spacing: 0.35 nm; Gaussian width: 0.0875 nm
Coulomb constant e^2/(4 pi eps_vac): 1.43996 eV nm
Madelung constant: 2.837297
measured eps_inf, eps_0: 2.2000, 3.9000
q_pol for q=+1, formula: -0.43590 e
q_pol measured, dressed ions: -0.43590 e
charge from bare ionic dipoles: -0.57368 e
main cell side L: 1.05 nm; scale C: 1.9455 eV
initial-state correction, q=+1: 0.4989 eV
+1->+0 final-state correction: 0.3855 eV
+1->+0 vertical correction: -0.1134 eV
+1->+0 shortcut, static only: -0.4989 eV
+1->+0 shortcut, electronic only: -0.8843 eV
+1->+0 shortcut, state by state: -0.4989 eV
+1->+0 1/L factor: lattice -0.05859, formula -0.05828
+1->+0 infinite-cell model energy: -0.9940 eV
+1->+0 L=1.05 nm: raw error 0.0538 eV, corrected error -0.0596 eV
+1->+0 L=1.40 nm: raw error 0.0452 eV, corrected error -0.0398 eV
+1->+0 L=2.10 nm: raw error 0.0430 eV, corrected error -0.0137 eV
+1->+0 L=2.80 nm: raw error 0.0368 eV, corrected error -0.0057 eV
+1->+2 final-state correction: 2.3809 eV
+1->+2 vertical correction: 1.8820 eV
+1->+2 shortcut, static only: 1.4966 eV
+1->+2 shortcut, electronic only: 2.6530 eV
+1->+2 shortcut, state by state: 3.0385 eV
+1->+2 1/L factor: lattice 0.96772, formula 0.96737
+1->+2 infinite-cell model energy: 6.2815 eV
+1->+2 L=1.05 nm: raw error -1.7527 eV, corrected error 0.1293 eV
+1->+2 L=1.40 nm: raw error -1.3332 eV, corrected error 0.0783 eV
+1->+2 L=2.10 nm: raw error -0.9142 eV, corrected error 0.0269 eV
+1->+2 L=2.80 nm: raw error -0.6943 eV, corrected error 0.0114 eV
neutral frozen state 1/L factor: lattice 0.19799, formula 0.19814
decay power of remainder, +1->+2: 3.097
+1->+0 change for +5% eps_inf: -0.0421 eV; +5% eps_0: 0.0475 eV
+1->+0 shift by Si at 1.0 nm: -0.0195 eV
+1->+2 change for +5% eps_inf: -0.0421 eV; +5% eps_0: -0.0475 eV
+1->+2 shift by Si at 1.0 nm: -0.2041 eV
field of isolated +1 at L/2: 13.4 MV/cm (rough breakdown: 10 MV/cm)
model reorganisation energy: 0.8249 eV
phonon energy (rough input): 0.06 eV; temperature: 398.15 K
line width (standard deviation): 0.2652 eV
all assertions hold
```
